**Thermal settling of a 10 nm hafnia film compared with its crystallization**

The program tests the diffusion scale $L^2/D$, the slowest time $\tau=4L^2/(\pi^2D)$ and the 99 % settling time of a film of thickness $L$ and diffusivity $D=\kappa/C$, where $\kappa$ is the conductivity and $C$ the heat capacity per volume. It asserts that the formulas for the time constants and the step response agree with a finite-volume model of the film. For $\kappa=1$ W/(m K) the output gives $L^2/D=0.37$ ns and 99 % settling in 0.72 ns; at 0.5 W/(m K) the latter is 1.44 ns. The annealing time lost after a sudden step is 0.545 ns from the asymptotic formula and 0.550 ns from direct integration, and the program asserts agreement within 3 %. It also asserts the peak condition for first-order crystallization in a ramp, for two prefactors, and finds 10–90 % durations of 0.91 and 0.68 s. Linear solves confirm the formulas for the temperature differences caused by the ramp, the released heat and the lamp flux. With contacts and a top electrode, and the wafer surface held at a fixed temperature, the slowest time is 1.53 ns, below the asserted bound of 1.75 ns. The material and kinetic inputs are rough or round model values, so the output is an estimate and not a prediction for a particular film.

## Program and output

```python
# Result under test: a 10 nm hafnia film equilibrates internally in less than 1 ns,
# so heat diffusion inside it does not limit crystallization in a rapid anneal.
# L thickness, kappa conductivity, C heat capacity per volume, D = kappa/C,
# tau slowest time constant with the base face held and the top face insulated.
# SI units inside; printed values carry their own units. Inputs are rough values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid, solve_ivp

kB, eV = sc.k, sc.e
kB_eV = kB / eV
L, kappa, V = 10e-9, 1.0, 0.034e-27
C = 9 * kB / V
D = kappa / C
T_start, T_hold, ramp, hold = 300.0, 873.0, 100.0, 20.0
E_act, prefactor = 2.0, 1e12
R = 1e-8                       # thermal resistance of one contact, m2 K/W
C_top = 4e6 * 10e-9            # areal heat capacity of the top electrode
latent = 0.3                   # crystallization heat, eV per formula unit
sound = 4000.0
kappa_si, C_si, d_si, emissivity = 40.0, 2.0e6, 0.75e-3, 0.7


def close(a, b, tolerance):
    assert abs(a - b) <= tolerance * abs(b), (a, b)


def ladder(k, c, thickness, n=200, base_R=0.0, held=True, top_C=0.0, top_R=0.0):
    """Finite-volume conductance matrix and cell capacities, per area."""
    dx = thickness / n
    size = n + (top_C > 0)
    K = np.zeros((size, size))
    cap = np.full(size, c * dx)
    links = np.full(size - 1, k / dx)
    if top_C > 0:
        cap[-1] = top_C
        links[-1] = 1 / (dx / (2 * k) + top_R)
    for i, g in enumerate(links):
        K[i, i] += g
        K[i + 1, i + 1] += g
        K[i, i + 1] -= g
        K[i + 1, i] -= g
    if held:
        K[0, 0] += 1 / (dx / (2 * k) + base_R)
    return K, cap


def modes(K, cap):
    root = np.sqrt(cap)
    return np.linalg.eigh(K / np.outer(root, root))


# Diffusion scale, also evaluated in atomic units with k_B = 1
t_scale = L**2 / D
a0 = sc.physical_constants["Bohr radius"][0]
t_au = sc.physical_constants["atomic unit of time"][0]
kappa_au = kappa * a0 * t_au / kB
close((L / a0)**2 * (9 * a0**3 / V) / kappa_au * t_au, t_scale, 1e-8)

# Slowest modes from diagonalization
K, cap = ladder(kappa, C, L)
lam, vec = modes(K, cap)
tau = 4 * L**2 / (np.pi**2 * D)
tau_free = L**2 / (np.pi**2 * D)
close(1 / lam[0], tau, 1e-4)
close(1 / modes(*ladder(kappa, C, L, held=False))[0][1], tau_free, 1e-4)


def top_deficit(t):
    """Unit initial deficit, seen in the top cell of the discretized film."""
    weights = vec[-1] * (vec.T @ np.sqrt(cap)) / np.sqrt(cap[-1])
    return np.exp(-np.outer(np.atleast_1d(t), lam)) @ weights


def series(t):
    n = np.arange(100)
    return np.sum(4 / np.pi * (-1.0)**n / (2*n + 1) * np.exp(-(2*n + 1)**2 * t / tau))


for t in (0.1 * t_scale, 0.4 * t_scale, t_scale):
    close(top_deficit(t)[0], series(t), 1e-3)
t99 = tau * np.log(400 / np.pi)
close(top_deficit(t99)[0], 0.01, 2e-3)
assert t_scale < 1e-9 and t99 < 1e-9
left_1ns = (T_hold - T_start) * series(1e-9)

# Annealing time lost at the top after a sudden step of the base temperature
step = T_hold - T_start
a = E_act * step / (kB_eV * T_hold**2)
lost = tau * (np.log(4 * a / np.pi) + np.euler_gamma)
times = np.linspace(0, 30 * tau, 6001)
T_top = T_hold - step * top_deficit(times)
relative_rate = np.exp(-E_act / kB_eV * (1 / T_top - 1 / T_hold))
lost_direct = trapezoid(1 - relative_rate, times)
close(lost, lost_direct, 0.03)  # large-a formula, corrections of order 1/a


# Crystallization during a ramp, for two prefactors
def ramp_crystallization(nu):
    T = np.linspace(400, 1300, 200001)
    k = nu * np.exp(-E_act / (kB_eV * T))
    clock = cumulative_trapezoid(k, T / ramp, initial=0)
    peak = np.argmax(k * np.exp(-clock))
    close(k[peak], E_act * ramp / (kB_eV * T[peak]**2), 5e-3)
    X = 1 - np.exp(-clock)
    T10, T90 = np.interp([0.1, 0.9], X, T)
    return T[peak], (T90 - T10) / ramp


peak_slow, width_slow = ramp_crystallization(prefactor)
peak_fast, width_fast = ramp_crystallization(100 * prefactor)
assert min(width_slow, width_fast) > 1e6 * t99
k_hold = prefactor * np.exp(-E_act / (kB_eV * T_hold))

# Ramp lag, released heat and lamp flux, from linear solves
lag = ramp * L**2 / (2 * D)
close(np.linalg.solve(K, cap * ramp)[-1], lag, 1e-3)
heat = latent * eV / V
q = heat * k_hold
rise = q * L * (L / (2 * kappa) + R)
K_contact, cap_contact = ladder(kappa, C, L, base_R=R)
close(np.linalg.solve(K_contact, q * cap_contact / C)[-1], rise, 1e-3)
release_1K = heat * L * (L / (2 * kappa) + R) / 1.0
adiabatic = latent / (9 * kB_eV)
flux = C_si * d_si * ramp + emissivity * sc.sigma * T_hold**4
drop_film = flux * L / kappa
drop_stack = flux * (L / kappa + 2 * R)
K_stack, cap_stack = ladder(kappa, C, L, base_R=R, top_C=C_top, top_R=R)
source = np.zeros(len(cap_stack))
source[-1] = flux
close(np.linalg.solve(K_stack, source)[-1], drop_stack, 1e-6)
sensitivity = E_act / (kB_eV * T_hold**2)
log_rate = lambda T: -E_act / (kB_eV * T)
close((log_rate(T_hold + 0.1) - log_rate(T_hold - 0.1)) / 0.2, sensitivity, 1e-5)

# Time constants of film, contacts and top electrode together
lam_stack = modes(K_stack, cap_stack)[0]
tau_stack = 1 / lam_stack[0]
bound = C * L * (R + L / (2 * kappa)) + C_top * (L / kappa + 2 * R)
close(np.sum(1 / lam_stack), bound, 1e-6)
assert tau_stack < bound

# Quantum heat capacity of a representative vibration
mode = 0.05
energy = lambda T: mode / np.expm1(mode / (kB_eV * T))
x = mode / (kB_eV * T_hold)
einstein = x**2 * np.exp(x) / np.expm1(x)**2
close((energy(T_hold + 0.1) - energy(T_hold - 0.1)) / (0.2 * kB_eV), einstein, 1e-5)

# Nominal mean free path; random walk checks D = speed * path / 3
path = 3 * D / sound
rng = np.random.default_rng(4)
position = np.zeros(20000)
for _ in range(300):
    position += path * rng.exponential(size=20000) * rng.uniform(-1, 1, 20000)
elapsed = 300 * path / sound
close(np.mean(position**2) / (2 * elapsed), D, 0.05)  # sampling error near 1 percent
assert path < 0.1 * L

# Silicon below the film: surface rise after the film heat is deposited at once
D_si = kappa_si / C_si
surface = 1 / (C_si * np.sqrt(np.pi * D_si * 1e-9))
K_s, cap_s = ladder(kappa_si, C_si, 2e-6, n=400, held=False)
lam_s, vec_s = modes(K_s, cap_s)
close(np.sum(vec_s[0]**2 * np.exp(-lam_s * 1e-9)) / cap_s[0], surface, 0.01)
substrate_fraction = C * L * surface

# Wafer: internal diffusion and radiative relaxation
tau_wafer = d_si**2 / (np.pi**2 * D_si)
close(1 / modes(*ladder(kappa_si, C_si, d_si, held=False))[0][1], tau_wafer, 1e-4)
tau_rad = C_si * d_si / (8 * emissivity * sc.sigma * T_hold**3)
balance = lambda t, T: 2 * emissivity * sc.sigma * (T_hold**4 - T**4) / (C_si * d_si)
end = solve_ivp(balance, (0, tau_rad), [T_hold - 1], rtol=1e-10, atol=1e-10).y[0, -1]
close(T_hold - end, np.exp(-1), 0.01)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("film thickness", L * 1e9, "nm")
show("film conductivity", kappa, "W/(m K)")
show("formula-unit volume", V * 1e27, "nm^3")
show("film heat capacity", C / 1e6, "MJ/(m^3 K)")
show("diffusivity", D * 1e9, "nm^2/ns")
show("L^2/D", t_scale * 1e9, "ns")
show("slowest time, base held", tau * 1e9, "ns")
show("slowest time, both faces insulated", tau_free * 1e9, "ns")
show("99% settling time at top", t99 * 1e9, "ns")
for k in (0.5, 2.0):
    print(f"kappa {k} W/(m K): L^2/D {t_scale*kappa/k*1e9:.3f} ns, "
          f"99% {t99*kappa/k*1e9:.3f} ns")
show("least kappa for L^2/D < 1 ns", kappa * t_scale / 1e-9, "W/(m K)")
show("least kappa for 99% in 1 ns", kappa * t99 / 1e-9, "W/(m K)")
show("start temperature", T_start, "K")
show("anneal temperature", T_hold, "K")
show("deficit left after 1 ns", left_1ns, "K")
show("ramp rate", ramp, "K/s")
show("hold time", hold, "s")
show("activation energy", E_act, "eV")
show("rate prefactor", prefactor, "1/s")
show("step parameter a", a)
show("lost anneal time, formula", lost * 1e9, "ns")
show("lost anneal time, direct", lost_direct * 1e9, "ns")
show("lost fraction of hold", lost_direct / hold)
show("crystallization time 1/k at hold", 1 / k_hold, "s")
show("ramp peak temperature", peak_slow, "K")
show("ramp 10-90% duration", width_slow, "s")
show("same, prefactor x100: peak", peak_fast, "K")
show("same, prefactor x100: duration", width_fast, "s")
show("ramp lag across film", lag, "K")
show("contact resistance, each", R * 1e9, "m^2 K/GW")
show("crystallization heat", latent, "eV per formula unit")
show("film top minus wafer surface, released heat", rise, "K")
show("release time for 1 K between film top and wafer surface", release_1K * 1e9, "ns")
show("adiabatic rise", adiabatic, "K")
show("lamp flux bound", flux / 1e4, "W/cm^2")
show("lamp drop across film", drop_film * 1e3, "mK")
show("lamp drop with contacts", drop_stack * 1e3, "mK")
show("relative rate change per K", sensitivity, "1/K")
show("relative rate change, lamp drop", sensitivity * drop_stack)
show("top electrode thickness", 10.0, "nm")
show("top electrode heat capacity", C_top / 10e-9 / 1e6, "MJ/(m^3 K)")
show("stack slowest time", tau_stack * 1e9, "ns")
show("stack sum of time constants", bound * 1e9, "ns")
show("Einstein mode energy", mode, "eV")
show("Einstein / classical heat capacity", einstein)
show("sound speed", sound / 1e3, "nm/ps")
show("nominal mean free path", path * 1e9, "nm")
show("silicon surface rise / film step, 1 ns", substrate_fraction)
show("silicon conductivity", kappa_si, "W/(m K)")
show("silicon heat capacity", C_si / 1e6, "MJ/(m^3 K)")
show("wafer thickness", d_si * 1e3, "mm")
show("wafer emissivity", emissivity)
show("wafer diffusion time", tau_wafer * 1e3, "ms")
show("wafer radiative time", tau_rad, "s")
print("all good")
```

Running it gives:

```
film thickness: 10 nm
film conductivity: 1 W/(m K)
formula-unit volume: 0.034 nm^3
film heat capacity: 3.655 MJ/(m^3 K)
diffusivity: 273.6 nm^2/ns
L^2/D: 0.3655 ns
slowest time, base held: 0.1481 ns
slowest time, both faces insulated: 0.03703 ns
99% settling time at top: 0.7179 ns
kappa 0.5 W/(m K): L^2/D 0.731 ns, 99% 1.436 ns
kappa 2.0 W/(m K): L^2/D 0.183 ns, 99% 0.359 ns
least kappa for L^2/D < 1 ns: 0.3655 W/(m K)
least kappa for 99% in 1 ns: 0.7179 W/(m K)
start temperature: 300 K
anneal temperature: 873 K
deficit left after 1 ns: 0.8531 K
ramp rate: 100 K/s
hold time: 20 s
activation energy: 2 eV
rate prefactor: 1e+12 1/s
step parameter a: 17.45
lost anneal time, formula: 0.5448 ns
lost anneal time, direct: 0.5502 ns
lost fraction of hold: 2.751e-11
crystallization time 1/k at hold: 0.3515 s
ramp peak temperature: 875.1 K
ramp 10-90% duration: 0.911 s
same, prefactor x100: peak: 752.9 K
same, prefactor x100: duration: 0.6836 s
ramp lag across film: 1.827e-08 K
contact resistance, each: 10 m^2 K/GW
crystallization heat: 0.3 eV per formula unit
film top minus wafer surface, released heat: 6.033e-07 K
release time for 1 K between film top and wafer surface: 212.1 ns
adiabatic rise: 386.8 K
lamp flux bound: 17.31 W/cm^2
lamp drop across film: 1.731 mK
lamp drop with contacts: 5.192 mK
relative rate change per K: 0.03045 1/K
relative rate change, lamp drop: 0.0001581
top electrode thickness: 10 nm
top electrode heat capacity: 4 MJ/(m^3 K)
stack slowest time: 1.529 ns
stack sum of time constants: 1.748 ns
Einstein mode energy: 0.05 eV
Einstein / classical heat capacity: 0.964
sound speed: 4 nm/ps
nominal mean free path: 0.2052 nm
silicon surface rise / film step, 1 ns: 0.0729
silicon conductivity: 40 W/(m K)
silicon heat capacity: 2 MJ/(m^3 K)
wafer thickness: 0.75 mm
wafer emissivity: 0.7
wafer diffusion time: 2.85 ms
wafer radiative time: 7.1 s
all good
```
